**Threshold shift from a logarithmically advancing tunnelling front**

The program tests $\Delta V_T=(qN/\varepsilon_i)[d\,x_f-x_f^2/2-\pi^2/(48\kappa^2)]$ with $x_f=[\ln(t/\tau_0)+\gamma]/(2\kappa)$. Here $N$ is the fillable trap density, $d$ and $\varepsilon_i$ are the insulator thickness and permittivity, $\kappa$ is the decay constant, $\tau_0$ the filling time at the interface and $\gamma$ Euler's constant. It asserts that the tunnelling rate, with its finite-barrier factor, agrees within 1% with the complex pole of a trap–channel scattering problem, and that the wall force equals the mean channel field within 0.5%. It also compares the shift and its slope with a double integration of the trapped charge for 100 nm and 6 nm insulators, leaving out trap exchange with the gate, which would matter at 6 nm, and asserts linear growth far below $\tau_0$. A control with a trap density falling with depth must bend the logarithmic line, and an energy-resolved sum must agree with the formula within 3%. For the example, with an ideally abrupt bias step and a fixed channel density, the output shows a shift of 0.666 V at 10000 s, of which 79% is present at 1 s, and a slope near 35 mV per decade. It also shows that initially empty traps lying below the subband under bias outnumber the elastically filled ones by about twelve to one, so the result is the elastic contribution alone.

## Numerical check

```python
"""Threshold shift from elastic tunnelling into uniformly distributed traps.

Result under test, for t >> tau0 and a front far from the gate:
    shift = (q N / eps_i) * (d*xf - xf**2/2 - pi**2/(48 kappa**2))
    xf    = (ln(t/tau0) + Euler gamma) / (2 kappa)
    tau0  = hbar kappa / (8 pi q Fbar)
N: density of fillable traps, d: insulator thickness, eps_i: its permittivity,
kappa: decay constant of the wave function in the insulator, xf: front depth,
Fbar: mean field felt by the channel electrons, t: time under bias.
Working units: nm, eV, V, s. Masses are in units of the free electron mass.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import cumulative_trapezoid, trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import airy

H2M = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18      # hbar^2/(2 m0), eV nm^2
COUL = sc.e / sc.epsilon_0 * 1e9                   # q/eps0, V nm
HBAR = sc.hbar / sc.e                              # eV s
GAMMA = np.euler_gamma

# Rough typical parameters: amorphous oxide channel on deposited SiO2
m_channel, m_insulator = 0.35, 0.50
eps_channel, eps_insulator = 10.0, 3.9
barrier = 3.2            # eV, from the channel band edge at the interface
thickness = 100.0        # nm, insulator
film = 30.0              # nm, channel film
overdrive = 20.0         # V
temperature = 300.0      # K
trap_dos = 1e19 * 1e-21  # traps per nm^3 per eV
kT = sc.k * temperature / sc.e

field_ins = overdrive / thickness                          # V/nm
n_sheet = eps_insulator * field_ins / COUL                 # nm^-2
mean_field = COUL * n_sheet / (2 * eps_channel)            # V/nm
dos_2d = m_channel / (2 * np.pi * H2M)                     # both spins
fermi = n_sheet / dos_2d                                   # eV above subband


def accumulation_layer(levels, thermal):
    """Self-consistent hard-wall channel: levels, states, chemical potential."""
    points = 500
    h = film / (points + 1)
    z = h * np.arange(points + 2)
    hop = H2M / (m_channel * h**2)
    potential = 3 * COUL * n_sheet / eps_channel * (1 - np.exp(-z / 3))
    for _ in range(1000):
        energy, vec = eigh_tridiagonal(
            2 * hop + potential[1:-1], -hop * np.ones(points - 1),
            select="i", select_range=(0, levels - 1))
        if thermal:
            def filling(mu):
                return dos_2d * kT * np.logaddexp(0, (mu - energy) / kT)
            mu = brentq(lambda m: filling(m).sum() - n_sheet,
                        energy[0] - 1, energy[0] + 1)
            fill = filling(mu)
        else:
            mu, fill = energy[0] + fermi, np.array([n_sheet])
        density = np.zeros(points + 2)
        density[1:-1] = (vec**2 / h) @ fill
        enclosed = cumulative_trapezoid(density, z, initial=0)
        field = COUL / eps_channel * (n_sheet - enclosed)
        new = cumulative_trapezoid(field, z, initial=0)
        change = np.max(np.abs(new - potential))
        if change < 1e-6:
            break
        potential += 0.1 * (new - potential)
    assert change < 1e-6, "channel not self-consistent"
    return energy, vec / np.sqrt(h), mu, fill, h


# Test: the wall force on the subband equals the mean channel field
energy, state, _, _, h = accumulation_layer(1, False)
slope_wall = (8 * state[0, 0] - state[1, 0]) / (6 * h)
wall_force = H2M / m_channel * slope_wall**2
assert abs(wall_force / mean_field - 1) < 5e-3
subband = energy[0]

depth_energy = barrier - subband
kappa = np.sqrt(m_insulator * depth_energy / H2M)
tau0 = HBAR * kappa / (8 * np.pi * mean_field)

# Test: tunnelling width from the complex pole of the trap-channel problem.
# The channel is a linear well; its reflection of evanescent waves is exact.
airy_scale = (m_channel * mean_field / H2M)**(1 / 3)


def log_derivative(eps):
    ai, ai_prime = airy(-airy_scale * eps / mean_field)[:2]
    return -m_insulator / m_channel * airy_scale * ai_prime / ai


unit = mean_field / airy_scale
linear_level = brentq(
    lambda e: np.sqrt(m_insulator * (barrier - e) / H2M) + log_derivative(e),
    1.1 * unit, 2.33810 * unit)


def pole_width(depth, e_trap):
    """Width in eV; the path in squared in-plane momentum passes the pole."""
    w0 = m_channel * (e_trap - linear_level) / H2M
    node, weight = np.polynomial.legendre.leggauss(200)
    s = w0 * (1 + node)
    phase = np.pi * s / (2 * w0)
    w = s - 1j * w0 * np.sin(phase)
    dw = w0 * weight * (1 - 0.5j * np.pi * np.cos(phase))
    k_trap = np.sqrt(m_insulator * (barrier - e_trap) / H2M)
    k = np.sqrt(k_trap**2 + w)
    ld = log_derivative(e_trap - H2M * w / m_channel)
    reflected = 0.5 * np.sum(dw * (k - ld) / (k + ld) / k
                             * np.exp(-2 * k * depth))
    return 4 * H2M * k_trap * reflected.imag / m_insulator


e_test = linear_level + 0.02
k_test = np.sqrt(m_insulator * (barrier - e_test) / H2M
                 + m_channel * 0.02 / H2M)
finite_barrier = 1 / (1 + linear_level * m_insulator**2
                      / (m_channel * H2M * k_test**2))
rate_ratios = []
for depth in (1.0, 2.0, 3.0):
    simple = 4 * np.pi * mean_field / k_test * np.exp(-2 * k_test * depth)
    ratio = pole_width(depth, e_test) / simple
    rate_ratios.append(ratio)
    assert abs(ratio / finite_barrier - 1) < 0.01

# Fillable density: one electron per trap, two spins able to enter
window = kT * np.log(2 * np.exp(fermi / kT) - 1)
n_trap = trap_dos * window


def front(t):
    return (np.log(t / tau0) + GAMMA) / (2 * kappa)


def shift_formula(t, d):
    xf = front(t)
    return COUL / eps_insulator * n_trap * (
        d * xf - xf**2 / 2 - np.pi**2 / (48 * kappa**2))


def shift_from_field(t, d, decay_length=np.inf):
    """Gate voltage from two integrations of the trapped charge."""
    x = np.linspace(0, d, int(d / 0.002) + 1)
    charge = n_trap * np.exp(-x / decay_length) * (
        -np.expm1(-(t / tau0) * np.exp(-2 * kappa * x)))
    field = COUL / eps_insulator * cumulative_trapezoid(charge, x, initial=0)
    return trapezoid(field, x)


def decade_slope(t, d, decay_length=np.inf):
    root = np.sqrt(10)
    return (shift_from_field(t * root, d, decay_length)
            - shift_from_field(t / root, d, decay_length))


def slope_formula(t, d):
    return (COUL / eps_insulator * n_trap * np.log(10) / (2 * kappa)
            * (d - front(t)))


# Tests: threshold law and slope, for a thick and a thin insulator
for d in (thickness, 6.0):
    for t in (1.0, 1e2, 1e4):
        assert abs(shift_from_field(t, d) / shift_formula(t, d) - 1) < 1e-4
        assert abs(decade_slope(t, d) / slope_formula(t, d) - 1) < 1e-3

# Test: far below tau0 the shift is linear in time, not in its logarithm
early = shift_from_field(2e-3 * tau0, thickness) / shift_from_field(
    1e-3 * tau0, thickness)
assert abs(early - 2) < 0.01

# Control: a density that falls with depth must bend the logarithmic line
straight = decade_slope(1e4, thickness) / decade_slope(1.0, thickness)
bent = (decade_slope(1e4, thickness, 1.0)
        / decade_slope(1.0, thickness, 1.0))
assert straight > 0.98 and bent < 0.7

# Test: sum over trap energies with thermal filling and emptying rates
t_end = 1e4
mu_rel = kT * np.log(np.expm1(fermi / kT))
e_rel = np.linspace(0, mu_rel + 20 * kT, 401)
f = 1 / (np.exp((e_rel - mu_rel) / kT) + 1)
x = np.linspace(0, 7, 2801)
one_spin_rate = np.exp(-2 * kappa * x) / (2 * tau0)
occupied = (2 * f / (1 + f))[:, None] * (
    -np.expm1(-(1 + f)[:, None] * one_spin_rate[None, :] * t_end))
areal = trapezoid(occupied * (thickness - x), x, axis=1)
shift_thermal = COUL / eps_insulator * trap_dos * trapezoid(areal, e_rel)
thermal_ratio = shift_thermal / shift_formula(t_end, thickness)
assert abs(thermal_ratio - 1) < 0.03

# Sizes of neglected effects
xf_end = front(t_end)
root_mass = np.sqrt(m_insulator / H2M)


def tilted_action(depth):
    return (4 * root_mass / (3 * field_ins)
            * (depth_energy**1.5 - (depth_energy - field_ins * depth)**1.5))


xf_tilt = brentq(lambda y: tilted_action(y) - 2 * kappa * xf_end,
                 0.1, 0.999 * depth_energy / field_ins)
slope_tilt = np.sqrt(depth_energy / (depth_energy - field_ins * xf_tilt))
fn_exponent = 4 / 3 * root_mass * depth_energy**1.5 / field_ins
levels_T, _, mu_T, fill_T, _ = accumulation_layer(20, True)
window_T = kT * np.logaddexp(0, np.log(2) + (mu_T - levels_T[0]) / kT)
inelastic_ratio = (field_ins * xf_end / 2 + subband) / window


def show(label, value, unit="", form=".3f"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


print("INPUTS (rough typical values)")
show("channel mass", m_channel, "m0", ".2f")
show("insulator mass", m_insulator, "m0", ".2f")
show("channel relative permittivity", eps_channel, "", ".1f")
show("insulator relative permittivity", eps_insulator, "", ".1f")
show("barrier above channel band edge", barrier, "eV", ".1f")
show("insulator thickness", thickness, "nm", ".0f")
show("channel film thickness", film, "nm", ".0f")
show("overdrive", overdrive, "V", ".0f")
show("temperature", temperature, "K", ".0f")
show("trap density per energy", trap_dos * 1e21, "cm^-3 eV^-1", ".1e")
print("INTERMEDIATE VALUES")
show("thermal energy kT", kT, "eV", ".4f")
show("insulator field", field_ins * 10, "MV/cm", ".2f")
show("channel sheet density", n_sheet * 1e14, "cm^-2", ".3e")
show("mean channel field", mean_field * 10, "MV/cm")
show("wall force / mean field, self-consistent", wall_force / mean_field,
     "", ".4f")
show("subband energy above band edge, hard wall", subband, "eV")
show("Fermi energy above subband at 0 K, one subband", fermi, "eV", ".4f")
show("barrier above subband", depth_energy, "eV")
show("decay constant kappa", kappa, "nm^-1")
show("tau0", tau0, "s", ".3e")
show("effective energy window", window, "eV", ".4f")
show("fillable trap density", n_trap * 1e21, "cm^-3", ".3e")
show("front advance per decade", np.log(10) / (2 * kappa), "nm", ".4f")
show("front width (standard deviation)", np.pi / (np.sqrt(24) * kappa),
     "nm", ".4f")
print("RESULTS")
for t in (1.0, 1e2, 1e4):
    print(f"t = {t:.0f} s: front {front(t):.3f} nm, shift "
          f"{shift_formula(t, thickness):.4f} V, by field integration "
          f"{shift_from_field(t, thickness):.4f} V")
show("slope at 1 s", 1e3 * slope_formula(1.0, thickness), "mV/decade", ".2f")
show("slope at 10000 s", 1e3 * slope_formula(1e4, thickness),
     "mV/decade", ".2f")
show("shift gained from 1 s to 10000 s", 1e3 * (
    shift_formula(1e4, thickness) - shift_formula(1.0, thickness)),
    "mV", ".1f")
show("share of 10000 s shift present at 1 s",
     shift_formula(1.0, thickness) / shift_formula(1e4, thickness))
show("slope ratio 10000 s / 1 s, uniform traps", straight, "", ".4f")
show("same ratio, density falling by e per nm", bent)
show("same ratio, uniform traps, 6 nm insulator, no gate exchange",
     decade_slope(1e4, 6.0) / decade_slope(1.0, 6.0))
print("CHECKS AND NEGLECTED EFFECTS")
print("pole width / simple rate at 1, 2, 3 nm: "
      + ", ".join(f"{r:.4f}" for r in rate_ratios))
show("finite-barrier factor predicted", finite_barrier, "", ".4f")
show("energy-resolved shift / formula at 10000 s", thermal_ratio, "", ".4f")
show("front at 10000 s with tilted barrier", xf_tilt, "nm")
show("front advance factor from tilted barrier", slope_tilt)
show("shift / overdrive at 10000 s", shift_formula(1e4, thickness)
     / overdrive, "", ".4f")
show("fraction of carriers in higher subbands", 1 - fill_T[0] / n_sheet)
show("energy window with higher subbands", window_T, "eV", ".4f")
show("Fowler-Nordheim exponent", fn_exponent, "", ".1f")
show("level lowering at the front, 10000 s", field_ins * xf_end, "eV")
show("traps below subband / elastic traps, behind front", inelastic_ratio,
     "", ".1f")
print("all tests passed")
```

Running it gives:

```
INPUTS (rough typical values)
channel mass: 0.35 m0
insulator mass: 0.50 m0
channel relative permittivity: 10.0
insulator relative permittivity: 3.9
barrier above channel band edge: 3.2 eV
insulator thickness: 100 nm
channel film thickness: 30 nm
overdrive: 20 V
temperature: 300 K
trap density per energy: 1.0e+19 cm^-3 eV^-1
INTERMEDIATE VALUES
thermal energy kT: 0.0259 eV
insulator field: 2.00 MV/cm
channel sheet density: 4.311e+12 cm^-2
mean channel field: 0.390 MV/cm
wall force / mean field, self-consistent: 1.0009
subband energy above band edge, hard wall: 0.174 eV
Fermi energy above subband at 0 K, one subband: 0.0295 eV
barrier above subband: 3.026 eV
decay constant kappa: 6.302 nm^-1
tau0: 4.232e-15 s
effective energy window: 0.0429 eV
fillable trap density: 4.290e+17 cm^-3
front advance per decade: 0.1827 nm
front width (standard deviation): 0.1018 nm
RESULTS
t = 1 s: front 2.672 nm, shift 0.5247 V, by field integration 0.5247 V
t = 100 s: front 3.037 nm, shift 0.5953 V, by field integration 0.5953 V
t = 10000 s: front 3.402 nm, shift 0.6657 V, by field integration 0.6657 V
slope at 1 s: 35.39 mV/decade
slope at 10000 s: 35.13 mV/decade
shift gained from 1 s to 10000 s: 141.0 mV
share of 10000 s shift present at 1 s: 0.788
slope ratio 10000 s / 1 s, uniform traps: 0.9925
same ratio, density falling by e per nm: 0.478
same ratio, uniform traps, 6 nm insulator, no gate exchange: 0.780
CHECKS AND NEGLECTED EFFECTS
pole width / simple rate at 1, 2, 3 nm: 0.9442, 0.9442, 0.9442
finite-barrier factor predicted: 0.9473
energy-resolved shift / formula at 10000 s: 0.9912
front at 10000 s with tilted barrier: 3.630 nm
front advance factor from tilted barrier: 1.147
shift / overdrive at 10000 s: 0.0333
fraction of carriers in higher subbands: 0.205
energy window with higher subbands: 0.0355 eV
Fowler-Nordheim exponent: 127.1
level lowering at the front, 10000 s: 0.680 eV
traps below subband / elastic traps, behind front: 12.0
all tests passed
```
